# How an oxide-capacitance error propagates to a two-dimensional channel's effective mass: a program that tests the result

```python
"""Mass error caused by an oxide-capacitance error in a 2D channel.

Result under test: if the insulator capacitance cox is taken as cox*(1+err)
and the total capacitance is correct, a degenerate parabolic band gives
    m_inferred/m = 1/(1 + A*err/(1+err)),   A = cq/cox,
where cq = e^2 * (density of states) is the quantum capacitance.
m is the density-of-states mass per valley in free-electron masses.
SI units are used inside; capacitances are per area.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j1

e, hbar, m0, kB, eps0 = sc.e, sc.hbar, sc.m_e, sc.k, sc.epsilon_0
UF = 1e-2                 # one microfarad/cm^2 in F/m^2
GS, GV = 2, 2             # spin and valley degeneracy
cox, cq = 3.45 * UF, 67.0 * UF
n0 = 1e17                 # electron density, m^-2
T_cold, T_room = 10.0, 300.0
eps_env = 12.0            # rough mean permittivity around the channel


def dos(m):
    return GS * GV * m * m0 / (2 * np.pi * hbar**2)


def mu_kin(n, m, T):
    """Chemical potential from the band edge, in volts."""
    x = n / (dos(m) * kB * T)
    return kB * T * (x + np.log1p(-np.exp(-x))) / e


def k_fermi(n):
    return np.sqrt(4 * np.pi * n / (GS * GV))


def mu_exchange(n):
    """Hartree-Fock exchange part of the chemical potential, in volts."""
    return -(2 / np.pi) * e * k_fermi(n) / (4 * np.pi * eps0 * eps_env)


def total_cap(m, c_ins, T, exchange=False, inv_gap=0.0):
    """Total capacitance by differentiating the gate voltage."""
    def volt(n):
        v = mu_kin(n, m, T) + e * n * (1 / c_ins + inv_gap)
        return v + mu_exchange(n) if exchange else v
    h = 1e-4 * n0
    return 2 * e * h / (volt(n0 + h) - volt(n0 - h))


def infer_mass(c_meas, c_ins, T, exchange=False):
    return brentq(lambda m: total_cap(m, c_ins, T, exchange) / c_meas - 1,
                  0.02, 10.0, xtol=1e-14, rtol=1e-13)


m_true = cq / (e**2 * dos(1.0))
A = cq / cox
c_tot = total_cap(m_true, cox, T_cold)

# Quantum capacitance: explicit sum over k for an anisotropic band.
mx, my, mu_test = 0.25, 1.0, 0.02 * e
dk = 2e7
k = np.arange(-250, 251) * dk
KX, KY = np.meshgrid(k, k)
energy = hbar**2 * (KX**2 / mx + KY**2 / my) / (2 * m0)


def count(mu):
    arg = np.clip((energy - mu) / (kB * T_room), -700, 700)
    return GS * GV * dk**2 / (4 * np.pi**2) * np.sum(1 / (np.exp(arg) + 1))


step = 1e-5 * e
cq_sum = e**2 * (count(mu_test + step) - count(mu_test - step)) / (2 * step)
D_test = dos(np.sqrt(mx * my))
cq_formula = e**2 * D_test * (1 - np.exp(-count(mu_test)
                                         / (D_test * kB * T_room)))
assert abs(cq_sum / cq_formula - 1) < 1e-5

# Series law, and the mass error found by solving for the mass.
assert abs(c_tot * (1 / cox + 1 / cq) - 1) < 1e-8


def ratio_formula(err):
    return 1 / (1 + A * err / (1 + err))


cold = {}
for err in (-0.01, -0.001, 0.001, 0.01):
    cold[err] = infer_mass(c_tot, cox * (1 + err), T_cold) / m_true
    assert abs(cold[err] / ratio_formula(err) - 1) < 1e-6
err_div = -1 / (1 + A)
assert abs(cox * (1 + err_div) / c_tot - 1) < 1e-8


def log_slope(func, h=1e-4):
    return (np.log(func(h)) - np.log(func(-h))) / (2 * h)


slope_ox = log_slope(lambda s: infer_mass(c_tot, cox * (1 + s), T_cold))
slope_tot = log_slope(lambda s: infer_mass(c_tot * (1 + s), cox, T_cold))
area_ratio = infer_mass(c_tot * 1.01, cox * 1.01, T_cold) / m_true
assert abs(slope_ox / -A - 1) < 1e-3
assert abs(slope_tot / (1 + A) - 1) < 1e-3
assert abs(area_ratio - 1.01) < 1e-6

# Room temperature, with the thermal formula used in the inference.
x_room = n0 / (dos(m_true) * kB * T_room)
x_cold = n0 / (dos(m_true) * kB * T_cold)
cq_room = cq * (1 - np.exp(-x_room))
A_room = cq_room / cox / (1 - x_room / np.expm1(x_room))
c_room = total_cap(m_true, cox, T_room)
slope_room = log_slope(lambda s: infer_mass(c_room, cox * (1 + s), T_room))
assert abs(slope_room / -A_room - 1) < 1e-3
assert A_room > A
room_plus = infer_mass(c_room, cox * 1.01, T_room) / m_true
room_minus = infer_mass(c_room, cox * 0.99, T_room) / m_true

# Exchange: energy from the real-space exchange hole, differentiated twice.
hole = quad(lambda x: (2 * j1(x) / x)**2, 1e-10, 200, limit=500)[0]


def exchange_energy(n):
    coulomb = e**2 / (4 * np.pi * eps0 * eps_env)
    return -n**2 * np.pi * coulomb * hole / (GS * GV * k_fermi(n))


h = 1e-3 * n0
d2E = (exchange_energy(n0 + h) - 2 * exchange_energy(n0)
       + exchange_energy(n0 - h)) / h**2
dmu_x = -e**2 * k_fermi(n0) / (4 * np.pi**2 * eps0 * eps_env * n0)
assert abs(d2E / dmu_x - 1) < 1e-4
exchange_ratio = -dmu_x * dos(m_true)
c_hf = total_cap(m_true, cox, T_cold, exchange=True)
slope_hf = log_slope(lambda s: infer_mass(c_hf, cox * (1 + s), T_cold, True))
assert abs(slope_hf / -A - 1) < 1e-3

# A geometric gap left out of cox, and interface traps beside cq.
gap, eps_gap = 0.3e-9, 6.0
c_gap = eps_gap * eps0 / gap
c_with_gap = total_cap(m_true, cox, T_cold, inv_gap=1 / c_gap)
gap_ratio = infer_mass(c_with_gap, cox, T_cold) / m_true
assert abs(gap_ratio * (1 + cq / c_gap) - 1) < 1e-6
trap_density = 1e16 / e   # 1e12 per cm^2 per eV
c_trap = e**2 * trap_density
n_pair = n0 * np.array([1 - 1e-4, 1 + 1e-4])
mu_pair = mu_kin(n_pair, m_true, T_cold)
q_pair = e * n_pair + c_trap * mu_pair
c_with_trap = np.diff(q_pair)[0] / np.diff(mu_pair + q_pair / cox)[0]
trap_ratio = infer_mass(c_with_trap, cox, T_cold) / m_true
assert abs(trap_ratio - 1 - c_trap / cq) < 1e-6

# Field and tunnelling for two insulators of the same capacitance.
v_ins = e * n0 / cox
attempt = 1e15            # rough attempt rate, s^-1
omega = 2 * np.pi * 1e6


def wkb_exponent(v, d, barrier, mass):
    f = lambda z: np.sqrt(2 * mass * m0 * e * (barrier - v * z)) / hbar
    return 2 * d * quad(f, 0, 1)[0]


def leakage(d, barrier, mass):
    closed = (4 * d * np.sqrt(2 * mass * m0 * e) / (3 * hbar * v_ins)
              * (barrier**1.5 - (barrier - v_ins)**1.5))
    assert abs(wkb_exponent(v_ins, d, barrier, mass) / closed - 1) < 1e-8
    J = lambda v: cox * v * attempt * np.exp(-wkb_exponent(v, d, barrier, mass))
    dv = 1e-4
    g = (J(v_ins + dv) - J(v_ins - dv)) / (2 * dv)
    return closed, J(v_ins), g / (omega * c_tot)


eps_hf, eps_si = 20.0, 3.9
d_hf, d_si = eps_hf * eps0 / cox, eps_si * eps0 / cox
phi_hf, mt_hf, phi_si, mt_si = 1.5, 0.2, 3.1, 0.5
s_hf, J_hf, r_hf = leakage(d_hf, phi_hf, mt_hf)
s_si, J_si, r_si = leakage(d_si, phi_si, mt_si)
field_hf = v_ins / d_hf
break_hf = 4e8            # rough breakdown field, V/m
assert field_hf < break_hf and r_hf < 0.01 < r_si


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Input Cox", cox / UF, "uF/cm2", ".2f")
show("Input Cq, degenerate", cq / UF, "uF/cm2", ".2f")
show("Input valley degeneracy", GV, "", "d")
show("Input density", n0 / 1e4, "cm^-2", ".2e")
show("Cq for gv*m = 1 free mass", e**2 * dos(1 / GV) / UF, "uF/cm2", ".2f")
show("Density-of-states mass per valley", m_true, "m0", ".4f")
show("Density of states", dos(m_true) * e / 1e4, "cm^-2 eV^-1", ".3e")
show("Total capacitance at 10 K", c_tot / UF, "uF/cm2", ".4f")
show("Amplification A = Cq/Cox", A, "", ".2f")
show("First-order mass error for +1% in Cox", -A, "%", ".1f")
show("Mass change, Cox +1%", 100 * (cold[0.01] - 1), "%", ".1f")
show("Mass change, Cox -1%", 100 * (cold[-0.01] - 1), "%", ".1f")
show("Inferred mass, Cox +1%", m_true * cold[0.01], "m0")
show("Inferred mass, Cox -1%", m_true * cold[-0.01], "m0")
show("Mass change, Cox +0.1%", 100 * (cold[0.001] - 1), "%", ".2f")
show("Mass change, Cox -0.1%", 100 * (cold[-0.001] - 1), "%", ".2f")
show("Cox error where mass diverges", 100 * err_div, "%", ".2f")
show("Cox accuracy for 5% mass, first order", 5 / A, "%", ".2f")
show("Amplification of error in total C", slope_tot, "", ".2f")
show("Mass change, common area error +1%", 100 * (area_ratio - 1), "%", ".2f")
show("n/(D kT) at 10 K", x_cold, "", ".1f")
show("n/(D kT) at 300 K", x_room)
show("Cq at 300 K", cq_room / UF, "uF/cm2", ".1f")
show("Mass amplification at 300 K", A_room, "", ".1f")
show("300 K mass change, Cox +1%", 100 * (room_plus - 1), "%", ".1f")
show("300 K mass change, Cox -1%", 100 * (room_minus - 1), "%", ".1f")
show("Input surrounding permittivity", eps_env, "", ".1f")
show("Fermi wavevector", k_fermi(n0) * 1e-9, "nm^-1")
show("Kinetic 1/D", 1e18 / (dos(m_true) * e), "eV nm2", ".4f")
show("Exchange dmu/dn", dmu_x / e * 1e18, "eV nm2", ".4f")
show("Exchange size relative to 1/D", exchange_ratio)
show("Amplification with exchange subtracted", -slope_hf, "", ".2f")
show("Input omitted gap", gap * 1e9, "nm", ".2f")
show("Input gap permittivity", eps_gap, "", ".1f")
show("Gap capacitance", c_gap / UF, "uF/cm2", ".1f")
show("Mass change if gap is ignored", 100 * (gap_ratio - 1), "%", ".1f")
show("Input trap density", trap_density * e / 1e4, "cm^-2 eV^-1", ".1e")
show("Mass change from traps", 100 * (trap_ratio - 1), "%", ".2f")
show("Input HfO2 permittivity (rough)", eps_hf, "", ".1f")
show("HfO2 thickness", d_hf * 1e9, "nm")
show("One percent of HfO2 thickness", d_hf * 1e7, "nm")
show("Insulator voltage drop", v_ins, "V")
show("HfO2 field", field_hf / 1e8, "MV/cm", ".2f")
show("Input HfO2 breakdown field (rough)", break_hf / 1e8, "MV/cm", ".0f")
show("Input attempt rate (rough)", attempt, "s^-1", ".0e")
print(f"Input HfO2 barrier, tunnel mass: {phi_hf} eV, {mt_hf} m0")
show("HfO2 tunnelling exponent", s_hf, "", ".1f")
show("HfO2 leakage", J_hf / 1e4, "A/cm2", ".1e")
show("HfO2 leakage/capacitive admittance, 1 MHz", r_hf, "", ".1e")
print(f"Input SiO2 permittivity, barrier, tunnel mass: "
      f"{eps_si}, {phi_si} eV, {mt_si} m0")
show("SiO2 thickness at equal Cox", d_si * 1e9, "nm")
show("SiO2 tunnelling exponent", s_si, "", ".1f")
show("SiO2 leakage", J_si / 1e4, "A/cm2", ".1e")
show("SiO2 leakage/capacitive admittance, 1 MHz", r_si, "", ".1e")
print("OK")
```

Output:

```
Input Cox: 3.45 uF/cm2
Input Cq, degenerate: 67.00 uF/cm2
Input valley degeneracy: 2
Input density: 1.00e+13 cm^-2
Cq for gv*m = 1 free mass: 66.93 uF/cm2
Density-of-states mass per valley: 0.5005 m0
Density of states: 4.182e+14 cm^-2 eV^-1
Total capacitance at 10 K: 3.2811 uF/cm2
Amplification A = Cq/Cox: 19.42
First-order mass error for +1% in Cox: -19.4 %
Mass change, Cox +1%: -16.1 %
Mass change, Cox -1%: 24.4 %
Inferred mass, Cox +1%: 0.420 m0
Inferred mass, Cox -1%: 0.623 m0
Mass change, Cox +0.1%: -1.90 %
Mass change, Cox -0.1%: 1.98 %
Cox error where mass diverges: -4.90 %
Cox accuracy for 5% mass, first order: 0.26 %
Amplification of error in total C: 20.42
Mass change, common area error +1%: 1.00 %
n/(D kT) at 10 K: 27.7
n/(D kT) at 300 K: 0.925
Cq at 300 K: 40.4 uF/cm2
Mass amplification at 300 K: 29.9
300 K mass change, Cox +1%: -22.3 %
300 K mass change, Cox -1%: 45.5 %
Input surrounding permittivity: 12.0
Fermi wavevector: 0.560 nm^-1
Kinetic 1/D: 0.2391 eV nm2
Exchange dmu/dn: -0.2141 eV nm2
Exchange size relative to 1/D: 0.895
Amplification with exchange subtracted: 19.42
Input omitted gap: 0.30 nm
Input gap permittivity: 6.0
Gap capacitance: 17.7 uF/cm2
Mass change if gap is ignored: -79.1 %
Input trap density: 1.0e+12 cm^-2 eV^-1
Mass change from traps: 0.24 %
Input HfO2 permittivity (rough): 20.0
HfO2 thickness: 5.133 nm
One percent of HfO2 thickness: 0.051 nm
Insulator voltage drop: 0.464 V
HfO2 field: 0.90 MV/cm
Input HfO2 breakdown field (rough): 4 MV/cm
Input attempt rate (rough): 1e+15 s^-1
Input HfO2 barrier, tunnel mass: 1.5 eV, 0.2 m0
HfO2 tunnelling exponent: 26.4
HfO2 leakage: 5.2e-03 A/cm2
HfO2 leakage/capacitive admittance, 1 MHz: 1.9e-03
Input SiO2 permittivity, barrier, tunnel mass: 3.9, 3.1 eV, 0.5 m0
SiO2 thickness at equal Cox: 1.001 nm
SiO2 tunnelling exponent: 12.3
SiO2 leakage: 7.5e+03 A/cm2
SiO2 leakage/capacitive admittance, 1 MHz: 1.2e+03
OK
```
